# Strain-balanced substrate for a two-material superlattice, compared with thickness averaging: a program that tests the result

```python
"""
Strain balance of a two-material pseudomorphic (001) superlattice.
Result under test: in linear elasticity, the energy of a fixed set of atoms
is least, and the net in-plane edge force is zero, at the common lattice constant
    a0 = sum(t*A*a) / sum(t*A),   A = C11 + C12 - 2*C12**2/C11,
whereas thickness weighting gives aT = sum(t*a) / sum(t).
a: relaxed lattice constants (nm); t: relaxed thicknesses (nm);
C11, C12, C44: elastic constants (GPa); A: biaxial modulus (GPa).
Index 0 is the well, index 1 the barrier. GPa*nm equals N/m and J/m^2.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar, root

# Rough typical values: Ge wells, SiGe barriers with Si fraction near 0.4
a = np.array([0.566, 0.557])
t = np.array([8.0, 12.0])
c11 = np.array([130.0, 145.0])
c12 = np.array([48.0, 55.0])
c44 = np.array([67.0, 72.0])
si_barrier = 0.4
alpha = np.array([6e-6, 5e-6])     # thermal expansion of the layers, 1/K
alpha_wafer = 3e-6                 # thermal expansion of silicon wafer, 1/K
cooling = 500.0                    # growth temperature minus room, K


def biaxial_modulus(k11, k12):
    return k11 + k12 - 2 * k12**2 / k11


def balanced_constant(a, t, A):
    return np.sum(t * A * a) / np.sum(t * A)


def thickness_average(a, t):
    return np.sum(t * a) / np.sum(t)


def stiffness_tensor(k11, k12, k44):
    d = np.eye(3)
    C = k12 * np.einsum('ij,kl->ijkl', d, d)
    C = C + k44 * (np.einsum('ik,jl->ijkl', d, d)
                   + np.einsum('il,jk->ijkl', d, d))
    for m in range(3):
        C[m, m, m, m] += k11 - k12 - 2 * k44
    return C


def column_energy(ax, ay, out, a, t, tensors):
    """Energy of one in-plane cell column; out holds ezz, exz, eyz per layer."""
    total = 0.0
    for i in range(2):
        zz, xz, yz = out[3 * i:3 * i + 3]
        e = np.array([[ax / a[i] - 1, 0, xz],
                      [0, ay / a[i] - 1, yz],
                      [xz, yz, zz]])
        density = 0.5 * np.sum(e * np.einsum('ijkl,kl->ij', tensors[i], e))
        total += a[i]**2 * t[i] * density
    return total


def quadratic_minimum(f, n):
    """Location of the minimum of an exactly quadratic function."""
    unit = np.eye(n)
    f0 = f(np.zeros(n))
    plus = np.array([f(u) for u in unit])
    minus = np.array([f(-u) for u in unit])
    H = np.diag(plus + minus - 2 * f0)
    for i in range(n):
        for j in range(i):
            H[i, j] = f(unit[i] + unit[j]) - plus[i] - plus[j] + f0
            H[j, i] = H[i, j]
    return np.linalg.solve(H, -(plus - minus) / 2)


def tensor_minimum(a, t, tensors):
    ref = np.mean(a)

    def energy(x):
        return column_energy(ref * (1 + 0.01 * x[0]), ref * (1 + 0.01 * x[1]),
                             0.01 * x[2:], a, t, tensors)
    x = quadratic_minimum(energy, 8)
    return ref * (1 + 0.01 * x[:2])


def relaxed_energy(ax, ay, a, t, tensors):
    def energy(x):
        return column_energy(ax, ay, 0.01 * x, a, t, tensors)
    return energy(quadratic_minimum(energy, 6))


A = biaxial_modulus(c11, c12)
tensors = [stiffness_tensor(*k) for k in zip(c11, c12, c44)]
a0 = balanced_constant(a, t, A)
aT = thickness_average(a, t)
gap = a0 - aT
stiff = np.sum(t * A)

# Full tensor minimisation, example and strongly contrasting cases
assert np.allclose(tensor_minimum(a, t, tensors), a0, rtol=1e-10)
rng = np.random.default_rng(4)
for _ in range(5):
    ra = rng.uniform(0.5, 0.6, 2)
    rt = rng.uniform(2, 20, 2)
    r12 = rng.uniform(20, 80, 2)
    r11 = r12 + rng.uniform(30, 200, 2)
    rC = [stiffness_tensor(*k) for k in zip(r11, r12, rng.uniform(30, 90, 2))]
    expected = balanced_constant(ra, rt, biaxial_modulus(r11, r12))
    assert np.allclose(tensor_minimum(ra, rt, rC), expected, rtol=1e-9)
# With equal stiffness the thickness average becomes correct
assert np.allclose(tensor_minimum(a, t, [tensors[0]] * 2), aT, rtol=1e-10)

# Energy parabola and edge force on the thickness-averaged substrate
U_min = np.sum(t * A * (a0 - a)**2)
U_T = relaxed_energy(aT, aT, a, t, tensors)
assert np.isclose(U_T, U_min + stiff * (aT - a0)**2, rtol=1e-9)
step = 1e-3
force_fd = (relaxed_energy(aT + step, aT, a, t, tensors)
            - relaxed_energy(aT - step, aT, a, t, tensors)) / (2 * step * aT)
force_T = stiff * (aT - a0) / aT
assert np.isclose(force_fd, force_T, rtol=1e-7)
force_0 = (relaxed_energy(a0 + step, a0, a, t, tensors)
           - relaxed_energy(a0 - step, a0, a, t, tensors)) / (2 * step * a0)
assert abs(force_0) < 1e-8

# Difference formula and its largest value over thickness fraction
p = t / t.sum()
gap_formula = p[0] * p[1] * (A[0] - A[1]) * (a[0] - a[1]) / np.sum(p * A)
assert np.isclose(tensor_minimum(a, t, tensors)[0] - aT, gap_formula, rtol=1e-7)


def gap_at(fraction):
    tt = np.array([fraction, 1 - fraction])
    return balanced_constant(a, tt, A) - thickness_average(a, tt)


s = np.sqrt(A)
gap_max = (a[0] - a[1]) * (s[0] - s[1]) / s.sum()
p_max = s[1] / s.sum()
scan = minimize_scalar(lambda f: -1e4 * abs(gap_at(f)), bounds=(0.01, 0.99),
                       method='bounded', options={'xatol': 1e-8})
assert np.isclose(gap_at(scan.x), gap_max, rtol=1e-6)
assert abs(scan.x - p_max) < 1e-4

# Barrier thickness that balances the superlattice on the substrate aT
t2_fix = t[0] * A[0] * (a[0] - aT) / (A[1] * (aT - a[1]))
t2_num = brentq(lambda x: tensor_minimum(a, np.array([t[0], x]), tensors)[0]
                - aT, 5, 20)
assert np.isclose(t2_fix, t2_num, rtol=1e-7)

# Other ways of posing the balance: fixed area, and plain mean of stress
variance = np.sum(t * A * (a - a0)**2) / stiff
x_area = quadratic_minimum(
    lambda x: np.sum(t * A * (a0 * (1 + 0.01 * x[0]) / a - 1)**2), 1)[0]
a_area = a0 * (1 + 0.01 * x_area)
a_stress = brentq(lambda y: np.sum(t * A * (y / a - 1)), a[1], a[0], xtol=1e-14)
assert np.isclose(a_area, balanced_constant(a, t, A / a**2), rtol=1e-10)
assert np.isclose(a_stress, balanced_constant(a, t, A / a), rtol=1e-10)
assert np.isclose(a_area - a0, -2 * variance / a0, rtol=0.03)
assert np.isclose(a_stress - a0, -variance / a0, rtol=0.03)

# Keating bond model: explicit bonds and angles of a diamond-type lattice
tetrahedron = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
pairs = np.triu_indices(4, 1)


def keating_density(stretch, k11, k12):
    k_angle = 9 * (k11 - k12) / 64
    k_bond = 9 * k12 / 8 + 2 * k_angle
    bonds = tetrahedron / np.sqrt(3) * np.array(stretch)
    gram = bonds @ bonds.T
    return (k_bond * np.mean((np.diag(gram) - 1)**2)
            + k_angle * np.sum((gram[pairs] + 1 / 3)**2))


h = 1e-4
for k11, k12 in zip(c11, c12):
    def w(x, y):
        return keating_density([1 + x, 1 + y, 1], k11, k12)
    assert np.isclose((w(h, 0) + w(-h, 0) - 2 * w(0, 0)) / h**2, k11, rtol=1e-5)
    mixed = (w(h, h) - w(h, -h) - w(-h, h) + w(-h, -h)) / (4 * h**2)
    assert np.isclose(mixed, k12, rtol=1e-5)


def keating_minimum(a):
    ref = np.mean(a)

    def energy(x):
        return sum(a[i]**2 * t[i] * keating_density(
            [x[0] * ref / a[i], x[0] * ref / a[i], x[1 + i]], c11[i], c12[i])
            for i in range(2))

    def gradient(x):
        return np.array([energy(x + 1e-30j * u).imag / 1e-30
                         for u in np.eye(3)])
    solution = root(gradient, np.ones(3), tol=1e-13)
    assert np.max(np.abs(gradient(solution.x))) < 1e-8
    return ref * solution.x[0]


a_bond = keating_minimum(a)
assert np.isclose(a_bond, np.sqrt(stiff / np.sum(t * A / a**2)), rtol=1e-9)
assert np.isclose(a_bond - a0, -1.5 * variance / a0, rtol=0.03)
a_half = np.mean(a) + 0.5 * (a - np.mean(a))
shift_half = keating_minimum(a_half) - balanced_constant(a_half, t, A)
assert abs((a_bond - a0) / shift_half - 4) < 0.1    # quadratic in misfit

# Dislocation criterion, isotropic average medium
A_mean = stiff / t.sum()
nu = np.sum(p * c12 / (c11 + c12))
mu = A_mean * (1 - nu) / (2 * (1 + nu))
burgers = a0 / np.sqrt(2)
b_dir = np.array([1, 0, 1]) / np.sqrt(2)
cos_line = b_dir @ np.array([1, 1, 0]) / np.sqrt(2)
cos_edge = b_dir @ np.array([1, -1, 0]) / np.sqrt(2)
line_factor = mu * burgers**2 * (1 - nu * cos_line**2) / (4 * np.pi * (1 - nu))

# Line energy per unit logarithm, integrated from the stress fields at r = 1
angle = np.linspace(0, 2 * np.pi, 720, endpoint=False)
X, Y = np.cos(angle), np.sin(angle)
D = mu * burgers * np.sqrt(1 - cos_line**2) / (2 * np.pi * (1 - nu))
sxx, syy, sxy = -D * Y * (3 * X**2 + Y**2), D * Y * (X**2 - Y**2), \
    D * X * (X**2 - Y**2)
edge = (sxx**2 + syy**2 + 2 * sxy**2 - nu * (sxx + syy)**2) / (4 * mu)
screw = (mu * burgers * cos_line / (2 * np.pi))**2 / (2 * mu)
assert np.isclose(2 * np.pi * np.mean(edge + screw), line_factor, rtol=1e-10)


def resistance(height):
    """Edge force per length needed to extend a misfit dislocation, N/m."""
    return line_factor * (np.log(height / burgers) + 1) / (burgers * cos_edge)


def surviving_periods(a_sub, limit=300):
    """Whole periods grown before any interface exceeds the criterion."""
    forces = np.tile(t * A * (a_sub - a) / a_sub, limit)
    heights = np.tile(t, limit)
    for top in range(1, 2 * limit + 1):
        drive = np.abs(np.cumsum(forces[:top][::-1]))
        if np.any(drive > resistance(np.cumsum(heights[:top][::-1]))):
            return (top - 1) // 2
    return limit


n_balanced = surviving_periods(a0)
n_average = surviving_periods(aT)
n_offset = surviving_periods(a0 + (a0 - a_bond))
assert n_balanced == 300 and 0 < n_average < n_offset < 300

# Further neglected effects
t_relaxed = t.copy()
for _ in range(50):
    a_grown = balanced_constant(a, t_relaxed, A)
    t_relaxed = t / (1 - 2 * c12 / c11 * (a_grown / a - 1))
a_thick = balanced_constant(a, t * np.array([1, 1.05]), A)
a_hot = a * (1 + alpha * cooling)
gap_hot = balanced_constant(a_hot, t, A) - thickness_average(a_hot, t)
thermal_strain = (np.sum(p * alpha) - alpha_wafer) * cooling

strain = a0 / a - 1
e_zz = -2 * c12 / c11 * strain
si_0 = si_barrier * (a[0] - a0) / (a[0] - a[1])
si_T = si_barrier * (a[0] - aT) / (a[0] - a[1])
layer_force = t * A * (a0 - a) / a0

for i, name in enumerate(['well', 'barrier']):
    print(f"{name}: a = {a[i]:.3f} nm, t = {t[i]:.1f} nm")
    print(f"{name}: C11, C12, C44 = {c11[i]:.0f}, {c12[i]:.0f}, {c44[i]:.0f} GPa")
    print(f"{name}: biaxial modulus A = {A[i]:.2f} GPa")
    print(f"{name}: t*A = {t[i] * A[i]:.1f} N/m")
print(f"balanced substrate a0 = {a0:.6f} nm")
print(f"thickness average aT = {aT:.6f} nm")
print(f"a0 - aT = {gap:.3e} nm")
print(f"largest a0 - aT over thickness ratio = {gap_max:.3e} nm")
print(f"well fraction at that maximum = {p_max:.4f}")
for i, name in enumerate(['well', 'barrier']):
    print(f"{name} on a0: in-plane strain = {100 * strain[i]:.3f} %")
    print(f"{name} on a0: normal strain = {100 * e_zz[i]:.3f} %")
    print(f"{name} on a0: in-plane stress = {A[i] * strain[i]:.3f} GPa")
    print(f"{name} on a0: edge force = {layer_force[i]:.2f} N/m")
print(f"energy per period and area on a0 = {U_min / a0**2:.4f} J/m^2")
print(f"energy per period and area on aT = {U_T / aT**2:.4f} J/m^2")
print(f"net edge force per period on aT = {force_T:.3f} N/m")
print(f"mean in-plane stress on aT = {1000 * force_T / t.sum():.1f} MPa")
print(f"stiffness-weighted mean strain (aT - a0)/a0 = {100 * (aT - a0) / a0:.4f} %")
print(f"barrier Si fraction (rough) = {si_barrier:.2f}")
print(f"buffer Si fraction (linear interpolation) for a0, aT = {si_0:.4f}, {si_T:.4f}")
print(f"barrier thickness balancing on aT = {t2_fix:.2f} nm")
print(f"weighted variance v = {variance:.3e} nm^2")
print(f"shift, plain mean stress zero = {a_stress - a0:.2e} nm")
print(f"shift, energy per fixed area = {a_area - a0:.2e} nm")
print(f"shift, Keating bond model = {a_bond - a0:.2e} nm")
print(f"shift, thicknesses taken as grown = {a_grown - a0:.2e} nm")
print(f"shift, barrier 5% too thick = {a_thick - a0:.2e} nm")
print(f"Poisson ratio, shear modulus = {nu:.3f}, {mu:.1f} GPa")
print(f"Burgers vector length = {burgers:.3f} nm")
print(f"dislocation resistance at 8, 12 nm = {resistance(t[0]):.2f}, "
      f"{resistance(t[1]):.2f} N/m")
print(f"periods surviving on aT = {n_average}")
print(f"periods surviving on a0 = {n_balanced} (search limit 300)")
print(f"periods surviving, a0 off by bond-model shift = {n_offset}")
print(f"expansion of well, barrier, wafer = {alpha[0]:.0e}, {alpha[1]:.0e}, "
      f"{alpha_wafer:.0e} 1/K")
print(f"cooling after growth = {cooling:.0f} K")
print(f"a0 - aT at growth temperature = {gap_hot:.3e} nm")
print(f"thermal strain after cooling = {100 * thermal_strain:.3f} %")
print(f"thermal stress after cooling = {1000 * A_mean * thermal_strain:.0f} MPa")
print("checks complete")
```

It prints:

```
well: a = 0.566 nm, t = 8.0 nm
well: C11, C12, C44 = 130, 48, 67 GPa
well: biaxial modulus A = 142.55 GPa
well: t*A = 1140.4 N/m
barrier: a = 0.557 nm, t = 12.0 nm
barrier: C11, C12, C44 = 145, 55, 72 GPa
barrier: biaxial modulus A = 158.28 GPa
barrier: t*A = 1899.3 N/m
balanced substrate a0 = 0.560377 nm
thickness average aT = 0.560600 nm
a0 - aT = -2.234e-04 nm
largest a0 - aT over thickness ratio = -2.353e-04 nm
well fraction at that maximum = 0.5131
well on a0: in-plane strain = -0.994 %
well on a0: normal strain = 0.734 %
well on a0: in-plane stress = -1.416 GPa
well on a0: edge force = -11.44 N/m
barrier on a0: in-plane strain = 0.606 %
barrier on a0: normal strain = -0.460 %
barrier on a0: in-plane stress = 0.959 GPa
barrier on a0: edge force = 11.44 N/m
energy per period and area on a0 = 0.1838 J/m^2
energy per period and area on aT = 0.1841 J/m^2
net edge force per period on aT = 1.212 N/m
mean in-plane stress on aT = 60.6 MPa
stiffness-weighted mean strain (aT - a0)/a0 = 0.0399 %
barrier Si fraction (rough) = 0.40
buffer Si fraction (linear interpolation) for a0, aT = 0.2499, 0.2400
barrier thickness balancing on aT = 10.81 nm
weighted variance v = 1.899e-05 nm^2
shift, plain mean stress zero = -3.37e-05 nm
shift, energy per fixed area = -6.74e-05 nm
shift, Keating bond model = -5.06e-05 nm
shift, thicknesses taken as grown = -2.51e-05 nm
shift, barrier 5% too thick = -1.02e-04 nm
Poisson ratio, shear modulus = 0.273, 43.4 GPa
Burgers vector length = 0.396 nm
dislocation resistance at 8, 12 nm = 14.05, 15.47 N/m
periods surviving on aT = 12
periods surviving on a0 = 300 (search limit 300)
periods surviving, a0 off by bond-model shift = 77
expansion of well, barrier, wafer = 6e-06, 5e-06, 3e-06 1/K
cooling after growth = 500 K
a0 - aT at growth temperature = -2.310e-04 nm
thermal strain after cooling = 0.120 %
thermal stress after cooling = 182 MPa
checks complete
```
